# Oxygen balance between a finite metal gate and silica by bisection

## Result

A metal gate lies on a hafnia film, and beneath the film is a thin silica interlayer on silicon. During an anneal the gate takes oxygen from the silica. The final contents follow from one function and one comparison.

Let the gate offer classes $k$ of oxygen sites, with $N_k$ sites per area and site free energy $e_k$. Measure the oxygen chemical potential $\mu$ from the value at which silica and silicon coexist. At equilibrium the gate content is

$$M(\mu)=\sum_k \frac{N_k}{1+\exp[(e_k-\mu)/kT]} .\tag{1}$$

Let $N>0$ be the total oxygen in gate and silica, and $N_{ox}$ the part in the silica.

- If $N>M(0)$, silica remains: $\mu=0$ and $N_{ox}=N-M(0)$.
- If $N\le M(0)$, the silica is exhausted: $N_{ox}=0$, and $\mu\le 0$ is the unique root of $M(\mu)=N$, found by bisection.

The common potential does not by itself fix the silica content. At coexistence any amount of silica is compatible with $\mu=0$, and the oxygen balance selects the amount. The comparison at $\mu=0$ therefore comes before any halving.

The model assumes a closed stack in full equilibrium at fixed temperature, independent gate sites, silica with bulk properties, and a silicon substrate that never runs out. The hafnia passes oxygen but keeps its own content.

## Free energy of the stack

The exchange reaction is $\mathrm{SiO_2}\to\mathrm{Si}+2\,\mathrm{O(gate)}$. Let $g_{\mathrm{SiO_2}}$ and $g_{\mathrm{Si}}$ be free energies per formula unit. Silica holding $N_{ox}$ oxygen atoms has $N_{ox}/2$ formula units. If $C$ is the fixed total number of silicon atoms, $C-N_{ox}/2$ of them are elemental, and silica and silicon together contribute

$$\frac{N_{ox}}{2}g_{\mathrm{SiO_2}}+\Big(C-\frac{N_{ox}}{2}\Big)g_{\mathrm{Si}}
= C g_{\mathrm{Si}}+N_{ox}\,\mu^*,\qquad \mu^*=\tfrac12\,(g_{\mathrm{SiO_2}}-g_{\mathrm{Si}}).$$

Here $\mu^*$ is the absolute coexistence potential. An oxygen atom on a site of class $k$ has absolute free energy $e_k+\mu^*$. With $n_k$ atoms in class $k$, the terms in $\mu^*$ add up to $\mu^*(N_{ox}+\sum_k n_k)=\mu^*N$, a constant. What remains is the gate free energy measured from coexistence.

Class $k$ can be filled in $W_k=N_k!/[n_k!(N_k-n_k)!]$ ways. With $x_k=n_k/N_k$ and $\ln N!\approx N\ln N-N$, the linear terms cancel, and

$$\ln W_k=N_k\ln N_k-n_k\ln n_k-(N_k-n_k)\ln(N_k-n_k)=-N_k[x_k\ln x_k+(1-x_k)\ln(1-x_k)].$$

Subtracting $kT\ln W_k$ for each class gives the function to be minimised:

$$F=\sum_k\big\{e_kn_k+kTN_k[x_k\ln x_k+(1-x_k)\ln(1-x_k)]\big\}.\tag{2}$$

## Equilibrium conditions

Differentiation of (2), with $dx_k/dn_k=1/N_k$, gives

$$\mu_k\equiv\frac{\partial F}{\partial n_k}=e_k+kT\ln\frac{x_k}{1-x_k},\qquad
\frac{\partial^2F}{\partial n_k^2}=\frac{kT}{N_kx_k(1-x_k)}>0.\tag{3}$$

The constraints are $\sum_kn_k+N_{ox}=N$ and $N_{ox}\ge0$. Since $\mu_k\to-\infty$ for an empty class and $+\infty$ for a full one, no class is completely empty or full at the minimum. Now move a small amount $\delta>0$ of oxygen.

- From class $j$ to class $k$, $F$ changes by $(\mu_k-\mu_j)\delta$. Both directions are possible, so all $\mu_k$ equal a common $\mu$.
- From gate to silica, $F$ changes by $-\mu\delta$. Silicon is available, so this move is possible, and a minimum requires $\mu\le0$.
- From silica to gate, $F$ changes by $+\mu\delta$. This move is possible if $N_{ox}>0$, and then $\mu\ge0$ is required.

The last two conditions combine into $\mu N_{ox}=0$. Because $F$ is strictly convex in the $n_k$ and the constraints are linear, a state satisfying these conditions is the unique minimum.

Solving (3) for the filling gives $x_k/(1-x_k)=\exp[(\mu-e_k)/kT]$, hence $x_k=1/\{1+\exp[(e_k-\mu)/kT]\}$, and summing $N_kx_k$ gives (1). Its slope is

$$M'(\mu)=\frac1{kT}\sum_kN_kx_k(1-x_k)>0.\tag{4}$$

If $\mu<0$, then $N_{ox}=0$ and $N=M(\mu)<M(0)$. If $\mu=0$, then $N_{ox}=N-M(0)\ge0$. These are the two cases stated at the start, and they meet at $N=M(0)$.

## Algorithm

1. Evaluate $M(0)$. If $N>M(0)$, return $\mu=0$ and $N_{ox}=N-M(0)$.
2. Otherwise set the upper end of the bracket to $0$ and the lower end to
$$\mu_{lo}=e_{min}+kT\ln(N/S),\qquad S=\sum_kN_k,\tag{5}$$
where $e_{min}$ is the lowest site energy.
3. Evaluate $M$ at the midpoint. If $M<N$, the midpoint becomes the lower end; otherwise it becomes the upper end.
4. Repeat until the width is at most $d$, and return the midpoint.

The lower end is safe because $1/(1+y)<1/y$ for $y>0$. Each filling is therefore below $\exp[(\mu-e_k)/kT]\le\exp[(\mu-e_{min})/kT]$, so that $M(\mu_{lo})<S\exp[(\mu_{lo}-e_{min})/kT]=N$. In the exhausted case $N\le M(0)$, and since $M$ increases, $\mu_{lo}<0$.

With a single class, (3) gives $\mu$ directly from $x=N/S$. Bisection is useful when several classes share the oxygen.

Searching for a root of $M(\mu)=N$ on both sides of zero, without step 1, fails when silica remains. If $N\ge S$ there is no root, since $M<S$. If $M(0)<N<S$ there is a root with $\mu>0$, but it describes a gate that has taken all the oxygen although returning some to silicon would lower $F$. Along states with a common potential $dF=\mu\,dM$, so this false state lies above the minimum by $\int_{M(0)}^{N}\mu\,dM>0$.

## Error analysis

**Bisection error.** After $m$ halvings of an initial width $w_0$ the width is $w_0/2^m$, so $m=\lceil\log_2(w_0/d)\rceil$ halvings suffice. The midpoint differs from the root by at most $d/2$. Since $x(1-x)\le1/4$, (4) gives $M'\le S/(4kT)$, and therefore

$$|M(\mu)-N|\le\frac{S}{4kT}\,\frac d2=\frac{S\,d}{8kT}.\tag{6}$$

**Sensitivity to the oxygen inventory.** In the exhausted case an error $\delta N$ shifts the potential by $\delta\mu\approx\delta N/M'(\mu)$. Where one class is nearly full and the next nearly empty, $M'$ is small and $\mu$ is poorly determined, although the total content is not.

**Cancellation near exhaustion.** In the residual case an error $\delta M$ in $M(0)$ gives a relative error $|\delta M|/(N-M(0))$ in the silica content, which grows as the silica disappears. The absolute error stays $|\delta M|$. A wrong decision caused by rounding at $N\approx M(0)$ is harmless in absolute terms, because the two branches join continuously.

**Error in the site energies.** Raising all $e_k$ by a small $\epsilon$ is equivalent to lowering $\mu$ by $\epsilon$ in (1), so $M(0)$ changes by $-\epsilon M'(0)$. In the residual case the silica gains that amount.

## Exhaustion thickness and limits

Let the gate have thickness $L$, site density $n_s$ and initial filling $f_0$, and let the silica have initial thickness $t_0$ and oxygen density $n_O$. Then $N=n_Ot_0+f_0n_sL$ and $M(0)=f_{sat}n_sL$, where $f_{sat}=M(0)/S$. For $f_0<f_{sat}$, equating the two gives

$$L^*=\frac{n_Ot_0}{n_s(f_{sat}-f_0)},\qquad t=t_0\Big(1-\frac L{L^*}\Big)\quad(L\le L^*),\tag{7}$$

where the second relation follows from $n_Ot=N-M(0)$.

If $f_0>f_{sat}$, then $N-M(0)=n_Ot_0+(f_0-f_{sat})n_sL$ exceeds the initial silica oxygen. The gate then oxidises silicon and the silica grows.

If $f_0<f_{sat}$ and the gate is very thick, the silica oxygen is a small addition, and the mean filling tends to $f_0$. If $f_0=0$, all sites become dilute, (1) reduces to $M\approx e^{\mu/kT}\sum_kN_ke^{-e_k/kT}$, and $\mu$ falls logarithmically with thickness.

## Worked example

The parameters are rough or trial values in the regime of a nitrogen-deficient titanium nitride gate, with oxygen filling nitrogen vacancies. Two equal classes have $e_1=-0.4$ eV and $e_2=-0.1$ eV. The temperature is 800 K, so $kT=0.06894$ eV. The densities are $n_s=5.0\times10^{21}$ and $n_O=4.4\times10^{22}$ cm$^{-3}$, with $t_0=0.7$ nm and $f_0=0.1$. Areal contents are in units of $10^{15}$ cm$^{-2}$; one nanometre then holds 0.50 gate sites or 4.4 silica oxygen atoms.

At $\mu=0$ the class fillings are 0.9970 and 0.8101, with mean $f_{sat}=0.9035$. The initial silica oxygen is $4.4\times0.7=3.08$, and

$$L^*=\frac{3.08}{0.50\,(0.9035-0.1)}=7.67\ \text{nm}.$$

**Gate of 4 nm.** Here $S=2.000$, $N=3.080+0.200=3.280$ and $M(0)=1.807$. Silica remains, with $N_{ox}=1.473$ and thickness $1.473/4.4=0.335$ nm. The silicon released is $(3.080-1.473)/2=0.80$, or 0.161 nm at a silicon density of $5.0\times10^{22}$ cm$^{-3}$. From (4), $M'(0)=(0.0030+0.1538)/0.06894=2.3$ per eV, so raising the site energies by 0.01 eV leaves about 0.005 nm more silica.

**Gate of 10 nm.** Now $S=5.000$, $N=3.580$ and $M(0)=4.518$, so the silica is exhausted. The lower end is $-0.4+0.06894\ln(3.580/5.000)=-0.4230$ eV.

| Halving | $\mu$ (eV) | $M$ | End replaced |
|---|---|---|---|
| 1 | −0.2115 | 2.761 | lower |
| 2 | −0.1058 | 3.663 | upper |
| 3 | −0.1586 | 3.175 | lower |
| 4 | −0.1322 | 3.413 | lower |
| 5 | −0.1190 | 3.537 | lower |

The bracket is then $[-0.1190,-0.1058]$ eV. Its midpoint, $-0.1124$ eV, is 0.002 eV from the converged $-0.1145$ eV, within the bound of 0.0066 eV. A width of $10^{-10}$ eV takes 32 halvings, and (6) then bounds the content error by $9\times10^{-10}$, far below any physical uncertainty. The classes hold 2.461 and 1.119. Their fillings, 0.984 and 0.448, give $M'=9.5$ per eV, so a 1% error in $N$ moves $\mu$ by about 0.004 eV.

**Other cases.** A 20 nm gate also exhausts the silica, at $\mu=-0.315$ eV. A 7 nm gate leaves 0.061 nm, but the search without step 1 returns a false root at $+0.120$ eV, whose free energy is higher by $1.24\times10^{13}$ eV cm$^{-2}$. A 4 nm gate that starts full has $N=5.080$, and the silica grows to $(5.080-1.807)/4.4=0.744$ nm.

Direct minimisation of (2), without (1) or bisection, was carried out for gates of 2, 4, 7, 10 and 20 nm with initial fillings 0, 0.1 and 1. It gave the same case each time, and contents within $7\times10^{-8}$ of the algorithm's.

## When the silica is very thin

Bulk silica is the weakest assumption near exhaustion. Suppose that the interface free energy rises as the layer thins, by $\sigma e^{-t/\xi}$ per area with $t=N_{ox}/n_O$. Moving $\delta$ from gate to silica now changes the free energy by $-\mu\delta-(\sigma/n_O\xi)e^{-t/\xi}\delta$. While silica remains, this must vanish:

$$\mu=-p\,e^{-t/\xi},\qquad p=\frac{\sigma}{n_O\xi}.\tag{8}$$

Exhaustion now requires $\mu\le-p$ instead of $\mu\le0$. For $-p<\mu<0$ the silica content is $n_O\xi\ln(p/|\mu|)$, a single-valued increasing function. Bisection on gate plus silica content then covers both cases, with the smaller of $\mu_{lo}$ and $-p$ as lower end.

With trial values $\sigma=0.5$ J/m$^2$ and $\xi=0.3$ nm, $p=0.236$ eV. Minimisation with this term gives 0.379 nm for the 4 nm gate instead of 0.335 nm. The 10 nm gate keeps 0.106 nm instead of none, because its potential of $-0.1145$ eV lies above $-p$. This is less than a monolayer, so the continuum term is outside its range. The term is convex and assumes a uniform film; a patchy layer would hold a different amount, for example a mean of 0.074 nm if the patches were 0.3 nm thick. The 20 nm gate still exhausts the silica.

## Relation to real stacks

Interlayers below 1 nm and nitride gates a few nanometres thick are typical of high-permittivity stacks; 20 nm is thick for a scavenging layer. The vacancy density and site energies depend strongly on deposition. Shifting both energies by $-0.1$ or $+0.1$ eV moves $L^*$ from 7.67 nm to 7.05 or 9.57 nm. Real stacks are also neither closed nor certain to reach equilibrium. In the residual case each additional $10^{15}$ cm$^{-2}$ of oxygen from outside adds $1/4.4=0.23$ nm of silica. For a trial gate diffusivity of $10^{-15}$ cm$^2$/s, the time $L^2/D$ is 160 s at 4 nm and 4000 s at 20 nm, so a short anneal can stop before the gate is uniformly filled. For a gate much thicker than $L^*$ the silica disappears sooner than $L^2/D$ suggests: with constant $D$ and the gate face held at $f_{sat}$, the uptake is $2n_s(f_{sat}-f_0)\sqrt{Dt/\pi}$, which reaches $n_Ot_0$ at $t=\pi L^{*2}/4D\approx460$ s if gate diffusion is the only slow step.

Two further estimates concern the neighbouring materials. A 2 nm hafnia film with a trial vacancy cost of 1.0 eV at $\mu=0$ has about $5\times10^{11}$ vacancies per cm$^2$ under the 20 nm gate, negligible in the oxygen balance. If doubly charged and placed at mid-film, they shift the voltage by about 10 mV for a relative permittivity of 20. Lowering the vacancy cost by 0.1 eV multiplies both numbers by $e^{0.1/kT}\approx4$. This estimate covers isolated vacancies only. Once the silica is gone, hafnia touches silicon at negative $\mu$, where forming hafnium silicide may become favourable. Rough formation data for HfO$_2$ and HfSi$_2$ place the onset somewhere between about $-0.3$ and $0$ eV, a range that reaches the exhausted examples above. The model leaves out that reaction, so its exhausted states assume that the hafnia stays intact.

Rough formation energies put oxidation of the nitride to TiO$_2$, with nitrogen at 1 bar, 1.0 to 1.2 eV per oxygen above silica coexistence (the higher figure for the tabulated TiN value of about $-2.7$ eV at 800 K), so silica should not drive it. For TiO, standing for the filled vacancies, further oxidation to Ti$_2$O$_3$ has a margin of only 0.3 eV with the rough inputs, and about 0.2 eV or nearly zero with tabulated data, depending on the TiO value used, so it is not secure. If that oxide formed, the gate would hold more oxygen than (1) allows, and $L^*$ would be smaller. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Temperature 800 K, kT 0.06894 eV
Site energies -0.4, -0.1 eV
Gate site density 5.0e+21 cm^-3, two equal classes
Silica oxygen density 4.4e+22 cm^-3
Initial silica 0.7 nm, gate filling 0.1
Initial silica oxygen 3.080 e15 cm^-2
Class fillings at mu=0: 0.9970, 0.8101
Mean saturation filling 0.9035
Exhaustion thickness 7.67 nm
Contents below in 1e15 cm^-2
Gate 4 nm: residual, mu 0.0000 eV
  sites 2.000, total O 3.280, M(0) 1.807
  classes 0.997, 0.810; silica O 1.473
  silica 0.335 nm, silicon released 0.161 nm
Gate 10 nm: exhausted, mu -0.1145 eV
  sites 5.000, total O 3.580, M(0) 4.518
  classes 2.461, 1.119; silica O 0.000
  silica 0.000 nm, silicon released 0.308 nm
Gate 20 nm: exhausted, mu -0.3152 eV
  sites 10.000, total O 4.080, M(0) 9.035
  classes 3.869, 0.211; silica O 0.000
  silica 0.000 nm, silicon released 0.308 nm
10 nm gate: first bracket -0.4230 to 0.0000 eV
  halving 1: mu -0.2115 eV, M 2.7614 e15 cm^-2
  halving 2: mu -0.1058 eV, M 3.6633 e15 cm^-2
  halving 3: mu -0.1586 eV, M 3.1751 e15 cm^-2
  halving 4: mu -0.1322 eV, M 3.4129 e15 cm^-2
  halving 5: mu -0.1190 eV, M 3.5373 e15 cm^-2
  halvings to width 1e-10 eV: 32
7 nm gate: false root 0.1200 eV, true silica 0.061 nm
  false state higher by 0.0124 e15 eV cm^-2
4 nm gate initially full: silica 0.744 nm
Interface trial: 0.5 J/m2, decay 0.3 nm, pull 0.236 eV
  gate 4 nm: silica 0.379 nm
  gate 10 nm: silica 0.106 nm
  gate 20 nm: silica 0.000 nm
Site energies -0.1 eV: exhaustion at 7.05 nm
Site energies +0.1 eV: exhaustion at 9.57 nm
Hafnia trial: 2 nm, vacancy 1.0 eV, permittivity 20
  gate 4 nm: vacancies 5.5e+09 cm^-2, shift 0.10 mV
  gate 20 nm: vacancies 5.3e+11 cm^-2, shift 9.66 mV
Trial gate diffusivity 1e-15 cm2/s
  gate 4 nm: diffusion time 160 s
  gate 20 nm: diffusion time 4000 s
Rough formation energies, eV: SiO2 -8.0, TiN -2.4, TiO2 -8.3, TiO -4.9, Ti2O3 -13.5
Margin against TiN to TiO2 (N2 at 1 bar) 1.0 eV per O
Margin against TiO to Ti2O3 0.3 eV per O
Largest error: sums 7.7e-05 filling, search 6.7e-08 e15 cm^-2
```
